\section*{Does inverse-area scaling of flicker noise prove mobility fluctuations?}

\section{The argument under comment}

The argument concerns n-channel MOS transistors made with one gate oxide and differing in gate width $W$ and length $L$. All are measured at the same gate overdrive and a small drain voltage. The normalized current noise $S_I/I^2$ is found to vary as $1/f$ in frequency and as $1/(WL)$ in area. The number of channel carriers $N$ is also proportional to $WL$, so the product $fNS_I/I^2$ is the same for every device. The argument identifies this constant with the Hooge parameter and concludes that the noise comes from fluctuations of carrier mobility, not of carrier number.

I accept the data as described. The question is whether they support the conclusion. To answer it, one must find what each mechanism predicts for the same set of devices.

\section{What the area dependence tests}

Let $V_G$, $V_T$ and $V_D$ be the gate, threshold and drain voltages, $\mu$ the mobility and $C_{\rm ox}$ the oxide capacitance per area. In strong inversion the mobile charge per area at channel potential $u$ is taken as $C_{\rm ox}(V_G-V_T-u)$, so that
\begin{equation}
I=\frac WL\mu C_{\rm ox}\int_0^{V_D}(V_G-V_T-u)\,du
=\frac WL\mu C_{\rm ox}VV_D,
\end{equation}
with the overdrive defined as $V=V_G-V_T-V_D/2$. For $V_D\ll V$ the channel is nearly a uniform sheet of conductance $\sigma=qn\mu$, where $q>0$ is the elementary charge and $n=C_{\rm ox}V/q$ the carrier density per area.

Let $\sigma$ fluctuate locally by $\delta\sigma(\mathbf r,t)$, slowly enough for the current to follow. With fixed terminal voltages, the unperturbed field $\mathbf E_0$ has magnitude $V_D/L$, and to first order the sheet current density changes by
\begin{equation}
\delta\mathbf J=\delta\sigma\,\mathbf E_0+\sigma\,\delta\mathbf E .
\end{equation}
Multiply by $\mathbf E_0$ and integrate over the channel. The left side gives $V_D\,\delta I$, because $\delta\mathbf J$ has no divergence and does not cross the side edges. The last term gives zero, because $\sigma\mathbf E_0$ has no divergence and the potential change vanishes at both contacts. Hence
\begin{equation}
V_D\,\delta I=\left(\frac{V_D}{L}\right)^2\int\delta\sigma\,dA .
\end{equation}
The unperturbed power is $V_DI=\sigma(V_D/L)^2A$, with $A=WL$. Division gives
\begin{equation}
\frac{\delta I}{I}=\frac1A\int\frac{\delta\sigma}{\sigma}\,dA .
\label{average}
\end{equation}
The relative current fluctuation is an area average.

Let $c(\mathbf r-\mathbf r',f)$ be the cross-spectrum of $\delta\sigma/\sigma$ at two points. Then
\begin{equation}
\frac{S_I}{I^2}=\frac1{A^2}\iint c(\mathbf r-\mathbf r',f)\,dA\,dA'
\simeq\frac{K(V,f)}A,\qquad K=\int c(\mathbf s,f)\,d^2s .
\label{area}
\end{equation}
The last step requires a correlation length much shorter than $W$ and $L$: one integral then gives $K$ and the other gives $A$. Nothing has been said about the cause. Since
\begin{equation}
\frac{\delta\sigma}{\sigma}=\frac{\delta n}{n}+\frac{\delta\mu}{\mu},
\end{equation}
independent local fluctuations of either factor obey the same law.

What the area test can reveal is a loss of independence. If $c$ is constant over the whole channel, the double integral is $cA^2$ and the noise does not depend on area. As an intermediate case, take $c\propto\exp(-|\mathbf r-\mathbf r'|/20\,\mu{\rm m})$ and sum over cells of $1\,\mu{\rm m}^2$ for $W\times L=10\times1$, $10\times2$, $5\times4$, $10\times4$ and $10\times8\,\mu{\rm m}^2$. A straight-line fit of log noise against log area has slope $-0.04$, far from $-1$. The reported scaling is thus evidence for local sources that fluctuate independently. It does not identify them.

\section{Carrier-number fluctuations from oxide traps}

\subsection{One trap}

Consider an oxide trap that exchanges electrons with the channel by elastic tunnelling. Let $p$ be the Fermi occupancy at the trap energy. Filling needs an occupied channel state and emptying a vacant one, so the rates are $p/\tau$ and $(1-p)/\tau$. The mean occupancy $\bar x$ obeys
\begin{equation}
\frac{d\bar x}{dt}=\frac p\tau(1-\bar x)-\frac{1-p}\tau\bar x
=\frac{p-\bar x}{\tau}.
\end{equation}
A deviation decays as $e^{-t/\tau}$. The variance of a variable that is one with probability $p$ and otherwise zero is $p(1-p)$. With $\omega=2\pi f$, the one-sided spectrum is
\begin{equation}
S_x=4\int_0^\infty p(1-p)e^{-t/\tau}\cos\omega t\,dt
=\frac{4p(1-p)\tau}{1+\omega^2\tau^2}.
\label{trap}
\end{equation}

An electron trapped at depth $z$ from the silicon, in an oxide of thickness $t_{\rm ox}$, shifts the flat-band voltage. At flat band there is no field in the silicon, so the gate carries the opposite charge $+q$. The field between gate and trap sheet acts over the distance $t_{\rm ox}-z$, and
\begin{equation}
\delta V_{\rm fb}=\frac q{AC_{\rm ox}}\left(1-\frac z{t_{\rm ox}}\right).
\end{equation}
The charge is spread over the area here, as the average in Eq.~(\ref{average}) permits to first order. Close to a trap the local change of carrier density need not be small, so the current step obtained in this way is approximate.

\subsection{Many traps}

Let the traps be independent, with density $N_t$ per volume and energy, uniform in both depth and energy, and let $\tau=\tau_0e^{z/\lambda}$. From $dp/dE=-p(1-p)/kT$,
\begin{equation}
\int p(1-p)\,dE=kT\int_0^1dp=kT .
\end{equation}
This integral assumes that traps at every energy near the Fermi level can exchange electrons with the silicon, for example through interface states or with phonon assistance. Strictly elastic exchange with channel states reaches only energies above the lowest subband edge $E_0$, and the integral is then $kT\,p(E_0)$, which depends on bias; this is taken up in the section on real transistors. Adding the spectra of all traps gives
\begin{equation}
S_{V_{\rm fb}}=\frac{q^2N_tkT}{AC_{\rm ox}^2}
\int\left(1-\frac z{t_{\rm ox}}\right)^2
\frac{4\tau}{1+\omega^2\tau^2}\,dz .
\end{equation}
One factor $1/A$ of the squared voltage step has cancelled against the number of traps, which is proportional to $A$.

Define the depth $z_f=\lambda\ln[1/(\omega\tau_0)]$, where $\omega\tau=1$, and set $z=z_f+\lambda u$. Then $\omega\tau=e^u$ and
\begin{equation}
\frac{4\tau}{1+\omega^2\tau^2}
=\frac4\omega\frac{e^u}{1+e^{2u}}
=\frac2\omega\,{\rm sech}\,u .
\end{equation}
This function is narrow on the scale of the oxide, so the limits may be extended to $\pm\infty$ when $z_f$ lies many $\lambda$ from both interfaces. With $\int{\rm sech}\,u\,du=\pi$, $\int u^2{\rm sech}\,u\,du=\pi^3/4$ and a vanishing linear term,
\begin{equation}
S_{V_{\rm fb}}=\frac{q^2kT\lambda N_tF}{AC_{\rm ox}^2f},\qquad
F=\left(1-\frac{z_f}{t_{\rm ox}}\right)^2
+\left(\frac{\pi\lambda}{2t_{\rm ox}}\right)^2 .
\label{vfb}
\end{equation}

A positive flat-band shift lowers the overdrive by the same amount. At fixed mobility $I\propto V$, so $\delta I/I=-\delta V_{\rm fb}/V$ and
\begin{equation}
\left(\frac{S_I}{I^2}\right)_{\rm number}
=\frac{q^2kT\lambda N_tF}{AC_{\rm ox}^2V^2f}.
\label{number}
\end{equation}
This model gives $1/A$ and, apart from the slow variation of $F$, $1/f$.

\section{The mobility model and the apparent Hooge parameter}

The mobility hypothesis assigns to each carrier an independent relative mobility fluctuation with spectrum $\alpha/f$. This is an empirical assumption; $\alpha$ is not derived here. The mean mobility of $N$ carriers has a spectrum smaller by $N$. Since $N=AC_{\rm ox}V/q$,
\begin{equation}
\left(\frac{S_I}{I^2}\right)_{\rm mobility}
=\frac\alpha{fN}=\frac{\alpha q}{AC_{\rm ox}Vf}.
\label{mobility}
\end{equation}

Now analyse pure number noise in the way the argument does. Multiplying Eq.~(\ref{number}) by $fN$ gives
\begin{equation}
\alpha_{\rm app}=f\,\frac{AC_{\rm ox}V}{q}\,
\frac{q^2kT\lambda N_tF}{AC_{\rm ox}^2V^2f}
=\frac{qkT\lambda N_tF}{C_{\rm ox}V}.
\label{apparent}
\end{equation}
The area has cancelled. Number noise therefore yields an apparently well-behaved Hooge parameter, equal for all devices at one overdrive. The constancy offered as proof is predicted by the mechanism it was meant to exclude. What differs is the overdrive dependence: $\alpha_{\rm app}$ falls as $1/V$, whereas the simplest mobility model holds $\alpha$ fixed.

\section{A numerical example}

Take $t_{\rm ox}=10$~nm, $C_{\rm ox}=0.3453\,\mu{\rm F/cm^2}$, $T=300$~K, $\lambda=0.1$~nm, $\tau_0=10^{-10}$~s and $N_t=10^{17}\,{\rm cm^{-3}\,eV^{-1}}$. At 10~Hz, $z_f=1.89$~nm and $F=0.658$. For $A=10\,\mu{\rm m}^2$, Eq.~(\ref{vfb}) gives $S_{V_{\rm fb}}=3.66\times10^{-12}\,{\rm V^2/Hz}$. At $V=0.5$~V,
\begin{align}
\frac{S_I}{I^2}&=\frac{3.663\times10^{-12}}{(0.5)^2}
=1.465\times10^{-11}\,{\rm Hz^{-1}},\\
\alpha_{\rm app}&=10\,(1.078\times10^5)(1.465\times10^{-11})
=1.58\times10^{-5},
\end{align}
where $1.078\times10^5$ is the number of carriers. Let the mobility model have this value of $\alpha$. The two models then coincide at 0.5~V for every area: both give $7.33\times10^{-12}$, $3.66\times10^{-12}$ and $1.83\times10^{-12}\,{\rm Hz^{-1}}$ at 20, 40 and $80\,\mu{\rm m}^2$. More areas at this overdrive would not help.

With the area held at $10\,\mu{\rm m}^2$ and the frequency at 10~Hz, an overdrive sweep gives:
\begin{center}
\begin{tabular}{cccc}
$V$ & number & mobility & $\alpha_{\rm app}$ of number noise\\
(V) & $(10^{-12}/{\rm Hz})$ & $(10^{-12}/{\rm Hz})$ & $(10^{-5})$\\
0.25 & 58.6 & 29.3 & 3.16\\
0.50 & 14.7 & 14.7 & 1.58\\
1.00 & 3.66 & 7.33 & 0.79
\end{tabular}
\end{center}
From 0.25 to 1~V the noise falls by a factor of 16 in the number model and 4 in the mobility model.

The frequency exponent of the number noise is not quite $-1$. Because $dz_f/d\ln f=-\lambda$, Eq.~(\ref{vfb}) gives
\begin{equation}
\frac{d\ln S_{V_{\rm fb}}}{d\ln f}
=-1+\frac{2\lambda}{t_{\rm ox}F}\left(1-\frac{z_f}{t_{\rm ox}}\right)
=-0.975
\end{equation}
at 10~Hz. In this tunnelling model, higher frequencies sample shallower traps, which act more strongly on the channel.

\section{How firm are the overdrive exponents?}

\subsection{Thermal inversion charge}

The linear charge law ignores the continued rise of the surface potential $\psi$ in strong inversion. A charge-sheet calculation includes it. With $\phi_t=kT/q$, mobile charge $Q$ per area and gate voltage $V_g$ measured from flat band,
\begin{align}
V_g&=\psi+\gamma\sqrt{\psi+\phi_te^{(\psi-2\phi_B)/\phi_t}},\\
\frac Q{C_{\rm ox}}&=V_g-\psi-\gamma\sqrt\psi .
\end{align}
Here $\gamma=\sqrt{2q\epsilon_sN_A}/C_{\rm ox}$, $\phi_B=\phi_t\ln(N_A/n_i)$, $\epsilon_s$ is 11.7 times the vacuum permittivity, $N_A=10^{17}\,{\rm cm^{-3}}$ and $n_i=10^{10}\,{\rm cm^{-3}}$. Differentiating the second line,
\begin{equation}
\frac1{C_{\rm ox}}\frac{dQ}{dV_g}
=1-\left(1+\frac\gamma{2\sqrt\psi}\right)\frac{d\psi}{dV_g}<1 .
\end{equation}
A flat-band shift therefore changes the mobile charge by less than the linear law says.

I solved the first equation for $\psi$ by root finding and extrapolated the threshold from the tangent to $Q(V_g)$ at 0.5~V overdrive. Number noise varies as $(d\ln Q/dV_g)^2$ and mobility noise as $1/Q$. Their mean logarithmic slopes from 0.25 to 1~V are $-1.83$ and $-0.99$, instead of $-2$ and $-1$. The separation survives. In a formal sweep from 2.5 to 10~V, with the tangent at 5~V, the slopes become $-1.97$ and $-1.00$; this shows the approach to the simple law and is not an operating range.

\subsection{Trapped charge that also scatters}

A more serious objection is that a filled trap may scatter carriers. Let $n_t$ be the trapped-electron density per area and write $1/\mu=1/\mu_0+\alpha_sqn_t$. For traps near $z_f$, let $w=1-z_f/t_{\rm ox}$. Then $I\propto\mu(C_{\rm ox}V-wqn_t)$, and for small $n_t$
\begin{equation}
\frac{d\ln I}{dn_t}
=-q\alpha_s\mu-\frac{qw}{C_{\rm ox}V}
=-\frac{qw}{C_{\rm ox}}\left(\frac1V+a\right),\qquad
a=\frac{\alpha_s\mu C_{\rm ox}}w .
\end{equation}
For a trap that is charged when filled, the two terms have the same sign: a trapped electron removes mobile charge and slows the rest. A trap that is neutral when filled scatters less after capture, which makes $\alpha_s$ negative; that case is not followed here. With $\mu$ and $\alpha_s$ held constant in the sweep, $S_I/I^2\propto(1/V+a)^2$, and
\begin{equation}
\frac{d\ln(S_I/I^2)}{d\ln V}
=\frac{-2/V}{1/V+a}=-\frac2{1+aV}.
\end{equation}
The exponent passes through $-1$ at $V=1/a$.

For $\mu=400\,{\rm cm^2/(V\,s)}$ and $\alpha_s=10^4\,{\rm V\,s/C}$, $a=1.70\,{\rm V^{-1}}$ and the crossing is at 0.59~V. The mean exponent from 0.25 to 1~V is $-1.08$. A single fitted power could thus be taken for mobility noise of the Hooge kind, although every fluctuation starts at a trap. For constant $\mu$ and $\alpha_s$ and the linear charge law, the curvature tells them apart in principle: the local exponents at 0.25, 0.5 and 1~V are $-1.40$, $-1.08$ and $-0.74$, whereas constant $\alpha$ gives $-1$ throughout. Equivalently, $\sqrt{S_I/I^2}$ is linear in $1/V$ for correlated trap noise, while $S_I/I^2$ itself is linear in $1/V$ for the Hooge model. The data must be accurate, because over this range the correlated noise departs by at most 14\% from a $1/V$ law fitted by least squares in logarithmic variables, and by at most 19\% from one matched at 0.5~V. The thermal inversion charge weakens the contrast at low overdrive: the exponent at 0.25~V becomes about $-1.1$, and the crossing moves to about 0.5~V.

Screening by the carriers can make $\alpha_s$ fall as $V$ rises, and the distinction is then weaker. For $\alpha_s\propto V^{-1/2}$ the local exponent is $-(2+aV)/(1+aV)$, with $a$ evaluated at each $V$. It approaches $-1$ when scattering is strong but does not cross it.

A field-dependent mobility can also remove the crossing. If $\mu_0\propto1/(1+\theta V)$ and $\alpha_s$ is constant, both terms of the response are divided by $1+\theta V$. With the linear charge law and $a$ taken from the low-field mobility, the local exponent becomes
\begin{equation}
-\frac2{1+aV}-\frac{2\theta V}{1+\theta V}.
\end{equation}
For $\theta=0.2\,{\rm V^{-1}}$ it is $-1.50$, $-1.26$ and $-1.07$ at 0.25, 0.5 and 1~V, and it does not reach $-1$ at any overdrive up to 3~V. Correlated trap noise can then stay close to the Hooge exponent over a wide range.

The opposite confusion is possible too. If $\alpha$ varied as $1/V$, Eq.~(\ref{mobility}) would give $V^{-2}$. The sweep separates models with stated bias dependences, not all conceivable mobility and number mechanisms.

\section{Individual traps in small devices}

Equation~(\ref{vfb}) is a mean over devices. Define $M=AN_tkT\lambda$, the mean number of traps in an energy $kT$ and a depth $\lambda$. One trap contributes in proportion to $s=p(1-p)\,{\rm sech}\,u$, if the slow depth weight is held constant. For Poisson-distributed traps the mean and variance of the sum are the integrals of $s$ and $s^2$ over the trap density. Using
\begin{equation}
\int[p(1-p)]^2\frac{dE}{kT}=\int_0^1p(1-p)\,dp=\frac16,
\qquad \int{\rm sech}^2u\,du=2,
\end{equation}
one obtains
\begin{equation}
\frac{{\rm var}\,S}{\langle S\rangle^2}
=\frac{M(1/6)(2)}{(M\pi)^2}=\frac1{3\pi^2M}.
\end{equation}

For $10\,\mu{\rm m}^2$, $M=2.59$ and the relative standard deviation is 11\%. For $0.1\,\mu{\rm m}^2$, $M=0.026$ and it is 114\%. Random trap populations, with the depth weight retained, gave 11.5\% in 3000 larger devices and 114\% in 60\,000 smaller ones. These figures give every trap the same current step, apart from the depth weight. In real small devices the steps can vary widely from trap to trap; an exponential distribution of steps would raise the 114\% to about 280\%. In the small devices the scatter exceeds the mean, and a single spectrum can be dominated by one Lorentzian, Eq.~(\ref{trap}). An area exponent drawn from one small device per size would be unreliable even if the mean followed $1/A$.

\section{Relation to real transistors}

The parameters are rough typical values for a silicon transistor with a 10~nm SiO$_2$ gate oxide, not a fit to one. Two assumptions are especially open to doubt. One is that elastic tunnelling alone sets the time constant of a trap. In real oxides capture is often thermally activated; the time constant then need not measure depth, and the values of $z_f$ and of the frequency exponent found above need not apply. The other is a uniform trap density. A change of gate voltage moves the Fermi level and tilts the oxide bands, so other traps become active. If their effective density varied as $V^s$, the number exponent would become $-2+s$; $s=1$ would imitate the mobility model. Strictly elastic tunnelling is such a case. With one subband holding $n_0=4.1\times10^{12}\,{\rm cm^{-2}}$ states per $kT$, $p(E_0)=1-e^{-n/n_0}$ is 0.12, 0.23 and 0.41 at 0.25, 0.5 and 1~V, so $s\approx0.9$; a rough triangular-well estimate with higher subbands gives $s\approx1.1$. The $V^{-2}$ law therefore rests on exchange being possible at all energies near the Fermi level. Access resistance and field-dependent mobility also matter. For $W/L=10$, a series resistance of $50\,\Omega$ and $\mu\propto1/(1+0.2V)$, with $V$ in volts, differentiating the total current gives mean exponents of $-2.25$ for number and $-1.06$ for mobility noise over the same sweep. At 1~V the oxide field is between 1.4 and 1.5~MV/cm, well below the rough breakdown field of 10~MV/cm. An inversion layer centred 1.2~nm below the interface would lower the gate capacitance by about 4\%.

\section{What the argument would need}

The claim of mobility fluctuations should be withdrawn unless further evidence is given. I would ask for a sweep of overdrive at fixed area, temperature and frequency, with access resistance removed from the data. Local exponents should be reported, not one fitted power, and small devices should be averaged over many samples. The threshold voltage must be extracted in the same way from the data and from the model, since an error of 50~mV changes the local number exponent at 0.25~V by about 0.2 or more. The simple exponents $-2$ and $-1$ must first be corrected for the actual inversion charge and the field dependence of the mobility, which can shift the local number exponent by a few tenths. Local exponents that follow the corrected number model would favour trapping without correlated scattering, provided that a bias-dependent trap density and a bias-dependent $\alpha$ are excluded independently. Exponents that stay near $-1$ would favour constant-$\alpha$ mobility noise, provided that a bias-dependent trap density and correlated trap scattering, screened or not, are excluded independently. A drift through $-1$, with the dependence weakening as the overdrive rises, would be consistent with trapping and correlated scattering, although such noise need not show a crossing when the mobility depends on the field. However, a bias-dependent trap density or a bias-dependent $\alpha$ could also cause such a drift, and both must be excluded here too.
